# The smallest half-pitch from two-beam imaging at 193 nm: test program

```python
"""
Result under test: the smallest line-space half-pitch in a single exposure is
wavelength / (4 NA), reached in the limit of two beams at opposite pupil edges.

Symbols: wavelength = vacuum wavelength (nm); NA = n sin(theta);
pitch = line + space; half-pitch = pitch / 2;
source position s = illumination direction in units of the pupil radius;
contrast = (Imax - Imin) / (Imax + Imin).
Mask images are scalar: they are built from sampled masks and a sharp pupil,
without obliquity or interface factors, then compared with closed formulas.
These factors can change the dipole contrasts in the second decimal. Indices and resist blur are rough typical values.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

wavelength = 193.0
NA = 1.35
n_water = 1.44
n_resist = 1.7
blur = 10.0
sigma_in = 0.8

# Masks sampled over one period, and their diffraction amplitudes
u = (np.arange(1000) + 0.5) / 1000
order_numbers = np.arange(-6, 7)


def diffraction_orders(transmission):
    return np.array([np.mean(transmission * np.exp(-2j * np.pi * m * u))
                     for m in order_numbers])


binary = diffraction_orders((np.abs(u - 0.5) < 0.25).astype(float))
unequal = diffraction_orders((np.abs(u - 0.5) < 0.20).astype(float))
wave = np.sin(2 * np.pi * u)
phase_shift = diffraction_orders(
    np.where(np.abs(wave) > np.sqrt(0.5), np.sign(wave), 0.0))

x_fraction = np.linspace(0, 1, 241)
order_waves = np.exp(2j * np.pi * np.outer(x_fraction, order_numbers))


def image(orders, period, s):
    """Intensity over one mask period for one source point."""
    pupil_position = s + order_numbers * wavelength / (period * NA)
    passed = np.abs(pupil_position) <= 1 + 1e-10
    return np.abs(order_waves @ (orders * passed))**2


def contrast(intensity):
    high, low = intensity.max(), intensity.min()
    return 0.0 if high < 1e-12 else (high - low) / (high + low)


def smallest_period(orders, sources):
    """Bisection for the shortest mask period with a modulated image."""
    low, high = 20.0, 400.0
    for _ in range(45):
        middle = 0.5 * (low + high)
        if any(contrast(image(orders, middle, s)) > 1e-6 for s in sources):
            high = middle
        else:
            low = middle
    return high


# Resolution limits found from images, for all source directions and on axis
half_pitch = wavelength / (4 * NA)
pitch = 2 * half_pitch
all_sources = np.linspace(-3, 3, 121)
found_any = smallest_period(unequal, all_sources) / 2
found_axis = smallest_period(binary, [0.0]) / 2
# The phase-shift mask period holds two image periods
found_phase = smallest_period(phase_shift, [0.0]) / 4
assert abs(found_any - half_pitch) < 1e-5
assert abs(found_axis - wavelength / (2 * NA)) < 1e-5
assert abs(found_phase - half_pitch) < 1e-5
phase_contrast = contrast(image(phase_shift, 4 * half_pitch * 1.001, 0.0))
assert abs(phase_contrast - 1) < 1e-9

# Unequal zero and first orders of the binary mask
a, b = 0.5, 1 / np.pi
binary_contrast = 2 * a * b / (a**2 + b**2)
edge_contrast = contrast(image(binary, pitch * 1.001, 1.0))
assert abs(edge_contrast - binary_contrast) < 1e-5

# Vector interference in water and resist
theta_water = np.arcsin(NA / n_water)
theta_resist = np.arcsin(n_water * np.sin(theta_water) / n_resist)


def two_beams(x, z, index, theta, polarization):
    k = 2 * np.pi * index / wavelength
    total = np.zeros(3, dtype=complex)
    for sign in (1, -1):
        if polarization == "TE":
            direction = np.array([0.0, 1.0, 0.0])
        else:
            direction = np.array([np.cos(theta), 0.0, -sign * np.sin(theta)])
        phase = k * (sign * np.sin(theta) * x + np.cos(theta) * z)
        total += direction * np.exp(1j * phase)
    return np.sum(np.abs(total)**2)


for index, theta in ((n_water, theta_water), (n_resist, theta_resist)):
    minima = [minimize_scalar(
        lambda x: two_beams(x, 0.0, index, theta, "TE"),
        bounds=limits, method="bounded", options={"xatol": 1e-8}).x
        for limits in ((20, 50), (90, 125))]
    assert abs(minima[1] - minima[0] - pitch) < 1e-3


def signed_contrast(polarization, z):
    centre = two_beams(0.0, z, n_resist, theta_resist, polarization)
    middle = two_beams(half_pitch, z, n_resist, theta_resist, polarization)
    return (centre - middle) / (centre + middle)


te_contrast = signed_contrast("TE", 0.0)
tm_contrast = signed_contrast("TM", 0.0)
unpolarized = 0.5 * (te_contrast + tm_contrast)
assert abs(te_contrast - 1) < 1e-9
assert abs(tm_contrast - np.cos(2 * theta_resist)) < 1e-9
assert abs(unpolarized - np.cos(theta_resist)**2) < 1e-9
for polarization in ("TE", "TM"):
    assert abs(signed_contrast(polarization, 50.0)
               - signed_contrast(polarization, 0.0)) < 1e-9

# Thin dipole source of finite length along the pitch direction
full_dipole = wavelength / (2 * NA * (1 + sigma_in))
assert abs(smallest_period(binary, [sigma_in]) / 2 - full_dipole) < 1e-5
pole = sigma_in + (1 - sigma_in) * (np.arange(1000) + 0.5) / 1000
dipole_rows = []
for h in (35.0, 36.0, 38.0, 40.0):
    summed = sum(image(binary, 2 * h, s) + image(binary, 2 * h, -s)
                 for s in pole)
    simulated = contrast(summed)
    order_shift = wavelength / (2 * h * NA)
    useful = (1 - max(sigma_in, order_shift - 1)) / (1 - sigma_in)
    useful = max(0.0, useful)
    predicted = 2 * a * b * useful / (a**2 + useful * b**2)
    # Tolerance covers the finite number of source points
    assert abs(simulated - predicted) < 2e-3
    dipole_rows.append((h, useful, simulated))

# Gaussian blur of an ideal two-beam image, by direct integration


def blurred(x):
    def integrand(t):
        weight = np.exp(-t**2 / (2 * blur**2)) / (blur * np.sqrt(2 * np.pi))
        return weight * (1 + np.cos(2 * np.pi * (x - t) / pitch))
    return quad(integrand, -10 * blur, 10 * blur, limit=200)[0]


bright, dark = blurred(0.0), blurred(half_pitch)
blur_contrast = (bright - dark) / (bright + dark)
assert abs(blur_contrast - np.exp(-2 * (np.pi * blur / pitch)**2)) < 1e-7

# Effect of rounding the two input values
shift_wavelength = (wavelength + 0.5) / (4 * NA) - half_pitch
shift_NA = wavelength / (4 * (NA - 0.005)) - half_pitch

print(f"vacuum wavelength: {wavelength:.0f} nm")
print(f"numerical aperture: {NA:.2f} (no unit)")
print(f"minimum pitch, formula: {pitch:.2f} nm")
print(f"minimum half-pitch, formula: {half_pitch:.2f} nm")
print(f"minimum half-pitch, image search: {found_any:.2f} nm")
print(f"binary mask on axis, minimum mask half-pitch: {found_axis:.2f} nm")
print(f"phase-shift mask on axis, minimum half-pitch: {found_phase:.2f} nm")
print(f"dry bound NA=1, half-pitch: {wavelength / 4:.2f} nm")
print(f"water index, rough: {n_water:.2f} (no unit)")
print(f"resist index, rough: {n_resist:.1f} (no unit)")
print(f"beam angle in water: {np.degrees(theta_water):.1f} degrees")
print(f"beam angle in resist: {np.degrees(theta_resist):.1f} degrees")
print(f"phase-shift mask contrast near limit: {phase_contrast:.3f} (no unit)")
print(f"binary mask two-beam contrast: {edge_contrast:.3f} (no unit)")
print(f"TE contrast in resist: {te_contrast:.3f} (no unit)")
print(f"TM signed contrast in resist: {tm_contrast:.3f} (no unit)")
print(f"contrast for equal TE and TM in resist: {unpolarized:.3f} (no unit)")
print(f"resist blur, rough standard deviation: {blur:.0f} nm")
print(f"contrast after blur at limit: {blur_contrast:.3f} (no unit)")
print(f"dipole inner edge: {sigma_in:.1f} pupil radius")
print(f"half-pitch using whole dipole: {full_dipole:.2f} nm")
for h, useful, simulated in dipole_rows:
    print(f"dipole at half-pitch {h:.0f} nm: useful fraction {useful:.3f}, "
          f"contrast {simulated:.3f}")
print(f"half-pitch shift, wavelength +0.5 nm: {shift_wavelength:.2f} nm")
print(f"half-pitch shift, NA -0.005: {shift_NA:.2f} nm")
print("tests ok")
```

Output:

```
vacuum wavelength: 193 nm
numerical aperture: 1.35 (no unit)
minimum pitch, formula: 71.48 nm
minimum half-pitch, formula: 35.74 nm
minimum half-pitch, image search: 35.74 nm
binary mask on axis, minimum mask half-pitch: 71.48 nm
phase-shift mask on axis, minimum half-pitch: 35.74 nm
dry bound NA=1, half-pitch: 48.25 nm
water index, rough: 1.44 (no unit)
resist index, rough: 1.7 (no unit)
beam angle in water: 69.6 degrees
beam angle in resist: 52.6 degrees
phase-shift mask contrast near limit: 1.000 (no unit)
binary mask two-beam contrast: 0.906 (no unit)
TE contrast in resist: 1.000 (no unit)
TM signed contrast in resist: -0.261 (no unit)
contrast for equal TE and TM in resist: 0.369 (no unit)
resist blur, rough standard deviation: 10 nm
contrast after blur at limit: 0.680 (no unit)
dipole inner edge: 0.8 pupil radius
half-pitch using whole dipole: 39.71 nm
dipole at half-pitch 35 nm: useful fraction 0.000, contrast 0.000
dipole at half-pitch 36 nm: useful fraction 0.072, contrast 0.089
dipole at half-pitch 38 nm: useful fraction 0.595, contrast 0.610
dipole at half-pitch 40 nm: useful fraction 1.000, contrast 0.906
half-pitch shift, wavelength +0.5 nm: 0.09 nm
half-pitch shift, NA -0.005: 0.13 nm
tests ok
```
